**Two-level test of missing electron-hole attraction in self-consistent GW**

The program compares the gap $\Delta=E_x-U(1-1/\epsilon)$ for RPA screening and for screening with electron-hole attraction. Here $E_x$ is the bare-exchange gap, $U$ the carrier Coulomb energy and $\epsilon$ the electronic dielectric constant, which depends on the dipole strength $S$, the band-spread energy $b$ and the bare attraction $w_0$. Exact diagonalization of small clusters tests the ladder response and the gap reduction caused by polarizable neighbours. Further assertions compare the ladder dielectric constant with an explicit series, the RPA gap with a closed solution, and the weak-attraction feedback law with solved gaps. They also cover carrier relaxation, the recoil limit and the lattice-shift integral. In the solid model, RPA gives a gap of 3.44 eV and $\epsilon=4.39$, against 3.21 eV and 5.10 with attraction. The lattice shift is estimated at 0.43 eV. Both this shift and the 0.23 eV difference depend on the chosen parameters and on the treatment, so the model does not establish which is larger, and a comparison with experiment has to consider both.

## Verification by program

```python
# Result under test: leaving electron-hole attraction out of a two-level
# polarizability weakens screening and raises the self-consistent gap:
#   gap = exchange_gap - U*(1 - 1/eps)
#   eps = 1 + S/(gap + spread - w0/eps);  RPA means w0 = 0.
# U: carrier Coulomb energy, S: dipole strength, spread: mean extra
# transition energy, w0: bare electron-hole attraction. Units: eV and nm.
# Small clusters are diagonalized exactly to test the response and gap shift.
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
KINETIC = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18


def ground_energy(electrons, coulomb, hop, field=None):
    """Exact lowest energy at fixed electron number on every dimer."""
    local = [[s for s in product((0, 1), repeat=4) if sum(s) == n]
             for n in electrons]
    basis = list(product(*local))
    index = {state: i for i, state in enumerate(basis)}
    sites = 2 * len(electrons)
    field = np.zeros(sites) if field is None else np.asarray(field)
    ham = np.zeros((len(basis), len(basis)))
    for i, state in enumerate(basis):
        up = np.array([s[k] for s in state for k in (0, 1)])
        down = np.array([s[k] for s in state for k in (2, 3)])
        charge = up + down - 1
        ham[i, i] = np.sum(np.diag(coulomb) * up * down)
        ham[i, i] += charge @ np.triu(coulomb, 1) @ charge
        ham[i, i] += field @ (up + down)
        # Modes are ordered by spin, then site: these hops carry no sign.
        for d, s in enumerate(state):
            for a in (0, 2):
                if s[a] != s[a + 1]:
                    new = list(s)
                    new[a], new[a + 1] = new[a + 1], new[a]
                    target = state[:d] + (tuple(new),) + state[d + 1:]
                    ham[index[target], i] -= hop
    return np.linalg.eigvalsh(ham)[0]


def exact_response(coulomb, hop):
    step = 1e-3
    e0 = ground_energy((2,), coulomb, hop)
    ef = ground_energy((2,), coulomb, hop, [step, -step])
    return -2 * (ef - e0) / step**2


def exact_gap(coulomb, hop, neighbours=()):
    return (ground_energy((3,) + neighbours, coulomb, hop)
            + ground_energy((1,) + neighbours, coulomb, hop)
            - 2 * ground_energy((2,) + neighbours, coulomb, hop))


def orbital_terms(coulomb, hop):
    """Mean-field gap, ring term and electron-hole attraction."""
    bond = np.array([1.0, 1.0]) / np.sqrt(2)
    anti = np.array([1.0, -1.0]) / np.sqrt(2)
    direct = (bond**2) @ coulomb @ (anti**2)
    exchange = (bond * anti) @ coulomb @ (bond * anti)
    bonding_self = (bond**2) @ coulomb @ (bond**2)
    mean_gap = 2 * hop + 2 * direct - exchange - bonding_self
    return mean_gap, 4 * exchange, direct + exchange


def ladder_response(coulomb, hop):
    mean_gap, ring, attraction = orbital_terms(coulomb, hop)
    return 4 / (mean_gap + ring - attraction)


def rpa_response(coulomb, hop, gap):
    return 4 / (gap + orbital_terms(coulomb, hop)[1])


# Exact dimer: first-order accuracy of the ladder, first-order error of RPA.
hop = 2.0
dimer_length = 0.2
onsite = 8.5
intersite = COULOMB / dimer_length
dimer = np.array([[onsite, intersite], [intersite, onsite]])
ladder_errors, rpa_errors = [], []
for scale in (0.2, 0.1):
    weak = scale * dimer
    exact = exact_response(weak, hop)
    ladder_errors.append(abs(ladder_response(weak, hop) - exact))
    rpa_errors.append(abs(rpa_response(weak, hop, exact_gap(weak, hop))
                          - exact))
ladder_ratio = ladder_errors[0] / ladder_errors[1]
rpa_ratio = rpa_errors[0] / rpa_errors[1]
# Finite couplings leave higher-order terms in both ratios.
assert 3.5 < ladder_ratio < 4.3
assert 1.4 < rpa_ratio < 2.1
equal = np.full((2, 2), intersite)
equal_exact = exact_response(equal, hop)
equal_ladder = ladder_response(equal, hop)
equal_rpa = rpa_response(equal, hop, exact_gap(equal, hop))
assert abs(equal_exact / equal_ladder - 1) < 1e-4
assert equal_rpa < 0.6 * equal_exact

# Exact charged dimer between two polarizable dimers.
sites = np.array([[0, .1], [0, -.1], [.3, 0], [.5, 0], [-.3, 0], [-.5, 0]])
distance = np.linalg.norm(sites[:, None] - sites[None, :], axis=2)
np.fill_diagonal(distance, 1.0)
cluster = COULOMB / distance
np.fill_diagonal(cluster, onsite)
isolated_gap = exact_gap(dimer, hop)
cluster_gap = exact_gap(cluster, hop, (2, 2))
exact_reduction = isolated_gap - cluster_gap
drive = (cluster[0, 2] - cluster[0, 3]) / 2
coupling = (cluster[3, 5] - cluster[3, 4] - cluster[2, 5]
            + cluster[2, 4]) / 4
responses = [exact_response(dimer, hop), ladder_response(dimer, hop),
             rpa_response(dimer, hop, cluster_gap)]
reductions = [2 * drive**2 * r / (1 + coupling * r) for r in responses]
# The carrier field is finite, so linear response is not exact here.
# The RPA response uses the gap of the central dimer. The neighbours' own gap
# is larger, which would lower the RPA response and gap reduction further.
assert abs(reductions[0] / exact_reduction - 1) < 0.10
assert abs(reductions[1] / exact_reduction - 1) < 0.20
assert reductions[2] < 0.7 * exact_reduction

# Solid model in the rough regime of BaTiO3.
radius = 0.2
U = COULOMB / radius
w0 = COULOMB / radius
exchange_gap = 9.0
spread = 6.0
S = 32.0
x = np.linspace(1e-6, 100, 10001)
weight = (np.sin(x) / x)**2
weight /= weight.sum()


def dielectric(gap, attraction):
    energy = gap + spread
    total = energy + S + attraction
    return (total + np.sqrt(total**2 - 4 * energy * attraction)) / (2 * energy)


def polarization_energy(gap, attraction, recoil=0.0, length=0.0):
    transition = gap + spread - attraction / dielectric(gap, attraction)
    strength = S / (1 + (x * length / radius)**2)**2
    mode = np.sqrt(transition * (transition + strength))
    part = strength / (transition + strength) * mode / (mode + recoil)
    return U * np.sum(weight * part)


def solve_gap(bare, attraction, **effects):
    return brentq(lambda gap: gap - bare + polarization_energy(
        gap, attraction, **effects), 0.01, bare)


rpa_gap = solve_gap(exchange_gap, 0.0)
ladder_gap = solve_gap(exchange_gap, w0)
rpa_eps = dielectric(rpa_gap, 0.0)
ladder_eps = dielectric(ladder_gap, w0)
attraction = w0 / ladder_eps
transition = ladder_gap + spread - attraction
excess = rpa_gap - ladder_gap
assert excess > 0 and rpa_eps < ladder_eps

# Explicit ladder series, iterated without the closed root.
series_eps = 2.0
for _ in range(100):
    ratio = w0 / series_eps / (ladder_gap + spread)
    series_eps = 1 + S / (ladder_gap + spread) * sum(
        ratio**n for n in range(150))
assert abs(series_eps - ladder_eps) < 1e-8
# Closed RPA gap against the numerical fixed point.
offset = exchange_gap - U + spread
linear = S - offset - U
closed_rpa = (-linear + np.sqrt(linear**2 + 4 * offset * S)) / 2 - spread
assert abs(closed_rpa - rpa_gap) < 1e-8

# Feedback law for weak attraction.
feedback = U * S / (rpa_gap + spread + S)**2
tiny = 0.01
direct_shift = U * (1 / rpa_eps - 1 / dielectric(rpa_gap, tiny))
full_shift = rpa_gap - solve_gap(exchange_gap, tiny)
assert abs(full_shift / (direct_shift / (1 - feedback)) - 1) < 0.01
fixed_gap_error = U * (1 / dielectric(ladder_gap, 0) - 1 / ladder_eps)

# Relaxation of a carrier coupled to a quantized polarization mode.
mode = np.sqrt(transition * (transition + S))
number = np.arange(40)
shift = np.diag(np.sqrt(number[1:]), 1)
shift = shift + shift.T
g = np.sqrt(U * (1 - 1 / ladder_eps) * mode / 2)
boson_energy = np.linalg.eigvalsh(np.diag(mode * number) + g * shift)[0]
half_screening = -U * (1 - 1 / ladder_eps) / 2
assert abs(boson_energy - half_screening) < 1e-8
recoil = KINETIC / radius**2
small_g = 0.05
recoil_ham = np.kron(np.eye(2), np.diag(mode * number))
recoil_ham += np.kron(np.diag([0, recoil]), np.eye(40))
recoil_ham += small_g * np.kron(np.array([[0, 1], [1, 0]]), shift)
recoil_energy = np.linalg.eigvalsh(recoil_ham)[0]
assert abs(recoil_energy / (-small_g**2 / (mode + recoil)) - 1) < 1e-3

# At the limiting recoil, the gap shift is stationary in transition energy.
recoil_limit = 2 * mode / (ladder_eps - 1)


def moving_relaxation(energy, kinetic):
    frequency = np.sqrt(energy * (energy + S))
    return S / (energy + S) * frequency / (frequency + kinetic)


def relaxation_slope(kinetic):
    step = 1e-4
    return (moving_relaxation(transition + step, kinetic)
            - moving_relaxation(transition - step, kinetic)) / (2 * step)


assert abs(relaxation_slope(recoil_limit)) < 1e-7
assert relaxation_slope(0.8 * recoil_limit) < 0
assert relaxation_slope(1.2 * recoil_limit) > 0

# Neglected electronic effects, with the ladder gap held fixed.
# Short-wave screening is weakened for the carrier only: the electron-hole
# attraction keeps its long-wave screening, which understates the excess.
length = 0.1
effects = {"recoil": dict(recoil=recoil),
           "short-wave screening": dict(length=length),
           "both": dict(recoil=recoil, length=length)}
effect_excess = {}
for name, options in effects.items():
    bare = ladder_gap + polarization_energy(ladder_gap, w0, **options)
    effect_excess[name] = solve_gap(bare, 0.0, **options) - ladder_gap
    assert effect_excess[name] > 0

# Lattice polarization: one longitudinal mode and free-electron masses.
phonon = 0.09
static_eps = 1000.0
lattice_factor = 1 / ladder_eps - 1 / static_eps
lattice_edge = COULOMB * lattice_factor / 2 * np.sqrt(phonon / KINETIC)
integral = quad(lambda q: phonon / (phonon + KINETIC * q*q), 0, np.inf)[0]
assert abs(lattice_edge - COULOMB * lattice_factor * integral / np.pi) < 1e-7
froehlich = lattice_edge / phonon
polaron_length = np.sqrt(KINETIC / phonon)
temperature = 300.0
occupation = 1 / np.expm1(phonon * sc.e / (sc.k * temperature))

# Dipole length and oscillator strength for nine electron pairs per cubic cell.
cell = 0.4
pairs = 9
density = pairs / cell**3
dipole = np.sqrt(S / (4 * density * sc.e / sc.epsilon_0 * 1e9))
oscillator = transition * dipole**2 / KINETIC
assert 0 < oscillator < 1


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Dimer hopping", hop, "eV")
show("Dimer on-site repulsion", onsite, "eV")
show("Dimer intersite repulsion", intersite, "eV")
show("Dimer electron-hole attraction", orbital_terms(dimer, hop)[2], "eV")
show("Ladder error ratio on halving interaction", ladder_ratio)
show("RPA error ratio on halving interaction", rpa_ratio)
show("Equal-repulsion exact response", equal_exact, "1/eV")
show("Equal-repulsion ladder response", equal_ladder, "1/eV")
show("Equal-repulsion RPA response", equal_rpa, "1/eV")
show("Isolated dimer exact gap", isolated_gap, "eV")
show("Cluster exact gap", cluster_gap, "eV")
show("Cluster exact gap reduction", exact_reduction, "eV")
for name, r, red in zip(("exact", "ladder", "RPA"), responses, reductions):
    print(f"Cluster {name} response: {r:.3f} 1/eV; "
          f"linear gap reduction: {red:.3f} eV")
show("Solid carrier radius", radius, "nm")
show("Solid carrier Coulomb energy U", U, "eV")
show("Solid bare electron-hole attraction w0", w0, "eV")
show("Solid bare-exchange gap", exchange_gap, "eV")
show("Solid band-spread energy", spread, "eV")
show("Solid dipole strength S", S, "eV")
show("RPA self-consistent gap", rpa_gap, "eV")
show("Ladder self-consistent gap", ladder_gap, "eV")
show("RPA gap excess", excess, "eV")
show("RPA gap excess relative to ladder", 100 * excess / ladder_gap, "%", 1)
show("RPA dielectric constant", rpa_eps)
show("Ladder dielectric constant", ladder_eps)
show("RPA dielectric deficit", 100 * (1 - rpa_eps / ladder_eps), "%", 1)
show("Screened electron-hole attraction", attraction, "eV")
show("Ladder mean transition energy", transition, "eV")
show("RPA error at fixed ladder gap", fixed_gap_error, "eV")
show("RPA feedback", feedback)
show("Weak-attraction amplification", 1 / (1 - feedback))
show("Ladder polarization-mode energy", mode, "eV")
show("Relaxation energy of one carrier", -boson_energy, "eV")
show("Carrier recoil estimate", recoil, "eV")
show("Recoil limit for the sign", recoil_limit, "eV")
show("Short-wave screening length", length, "nm")
for name, value in effect_excess.items():
    show("RPA gap excess with " + name, value, "eV")
show("Cubic cell edge", cell, "nm")
print(f"Electron pairs per cell: {pairs}")
show("Implied transition dipole length", dipole, "nm", 4)
show("Oscillator strength per electron", oscillator)
show("Longitudinal phonon energy", phonon, "eV")
show("Static dielectric constant", static_eps, digits=0)
show("Carrier mass in lattice estimate", 1.0, "electron masses")
show("Froehlich coupling", froehlich)
show("Polaron length", polaron_length, "nm")
show("Lattice gap reduction, both edges", 2 * lattice_edge, "eV")
print(f"Phonon occupation at {temperature:.0f} K: {occupation:.4f}")
print("no test failed")
```

It prints:

```
Dimer hopping: 2.000 eV
Dimer on-site repulsion: 8.500 eV
Dimer intersite repulsion: 7.200 eV
Dimer electron-hole attraction: 8.500 eV
Ladder error ratio on halving interaction: 3.801
RPA error ratio on halving interaction: 1.613
Equal-repulsion exact response: 1.000 1/eV
Equal-repulsion ladder response: 1.000 1/eV
Equal-repulsion RPA response: 0.357 1/eV
Isolated dimer exact gap: 11.305 eV
Cluster exact gap: 10.291 eV
Cluster exact gap reduction: 1.013 eV
Cluster exact response: 0.714 1/eV; linear gap reduction: 1.024 eV
Cluster ladder response: 0.755 1/eV; linear gap reduction: 1.080 eV
Cluster RPA response: 0.310 1/eV; linear gap reduction: 0.456 eV
Solid carrier radius: 0.200 nm
Solid carrier Coulomb energy U: 7.200 eV
Solid bare electron-hole attraction w0: 7.200 eV
Solid bare-exchange gap: 9.000 eV
Solid band-spread energy: 6.000 eV
Solid dipole strength S: 32.000 eV
RPA self-consistent gap: 3.440 eV
Ladder self-consistent gap: 3.211 eV
RPA gap excess: 0.229 eV
RPA gap excess relative to ladder: 7.1 %
RPA dielectric constant: 4.390
Ladder dielectric constant: 5.102
RPA dielectric deficit: 14.0 %
Screened electron-hole attraction: 1.411 eV
Ladder mean transition energy: 7.800 eV
RPA error at fixed ladder gap: 0.198 eV
RPA feedback: 0.134
Weak-attraction amplification: 1.155
Ladder polarization-mode energy: 17.620 eV
Relaxation energy of one carrier: 2.894 eV
Carrier recoil estimate: 0.952 eV
Recoil limit for the sign: 8.590 eV
Short-wave screening length: 0.100 nm
RPA gap excess with recoil: 0.182 eV
RPA gap excess with short-wave screening: 0.258 eV
RPA gap excess with both: 0.206 eV
Cubic cell edge: 0.400 nm
Electron pairs per cell: 9
Implied transition dipole length: 0.0561 nm
Oscillator strength per electron: 0.644
Longitudinal phonon energy: 0.090 eV
Static dielectric constant: 1000
Carrier mass in lattice estimate: 1.000 electron masses
Froehlich coupling: 2.397
Polaron length: 0.651 nm
Lattice gap reduction, both edges: 0.432 eV
Phonon occupation at 300 K: 0.0317
no test failed
```
